# Why an insulated cylinder lowers a circular contact's excess constriction resistance: test program

```python
"""
RESULT UNDER TEST
A circular equipotential spot (radius a) feeds a medium of resistivity rho.
Half-space: R0 = rho/(4a).  Long coaxial insulated cylinder of radius b:
  Rc = R_total - rho*L/(pi*b^2),   eps = a/b,
  Rc/R0 = 1 - c1*eps + c3*eps^3 + O(eps^5),
  c1 = (4/pi^2) * integral_0^inf [2/x^2 - K1(x)/I1(x)] dx   (about 1.41),
  c3 = (4/(3 pi^2)) * integral_0^inf x^2 K1(x)/I1(x) dx.
Only the excess Rc falls; the total resistance at fixed depth L rises.
All resistance ratios below are in units of R0 = rho/(4a).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import j0, j1, k1, i1, spherical_jn, eval_legendre
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

pi = np.pi

# ---- coefficients from the derived integrals -------------------------------
def wall_gap(x):
    return 2 / x**2 - k1(x) / i1(x)

cut = 1e-3   # below this the small-x form 3/4 - gamma - ln(x/2) is integrated
small_part = cut * (1.75 - np.euler_gamma - np.log(cut / 2))
far = 60.0   # above this K1/I1 is negligible and 2/x^2 is integrated
gap_integral = (small_part + quad(wall_gap, cut, 1, limit=200)[0]
                + quad(wall_gap, 1, far, limit=200)[0] + 2 / far)
c1 = 4 / pi**2 * gap_integral
c3 = 4 / (3 * pi**2) * quad(lambda x: x**2 * k1(x) / i1(x), 1e-8, far,
                            limit=200)[0]

# sign of the effect: both inequalities that make the integrand positive
xs = np.geomspace(1e-2, 50, 400)
assert np.all(xs * k1(xs) < 1) and np.all(i1(xs) > xs / 2)

# ---- eigenmodes of the insulated tube: J1(alpha) = 0 -----------------------
n_modes = 200000
beta = pi * (np.arange(1, n_modes + 1) + 0.25)
alpha = beta - 3 / (8 * beta)
for _ in range(4):
    alpha = alpha - j1(alpha) / (j0(alpha) - j1(alpha) / alpha)
assert np.all(np.diff(alpha) > 3) and abs(j1(alpha[:50])).max() < 1e-12
weight = 1 / (alpha * j0(alpha)**2)

# flux basis P_2m(c)/sqrt(a^2-r^2), c = sqrt(1-r^2/a^2): check its transform
for m in range(4):
    for x in (1.3, 4.0):
        direct = quad(lambda c: eval_legendre(2 * m, c)
                      * j0(x * np.sqrt(1 - c * c)), 0, 1)[0]
        formula = abs(eval_legendre(2 * m, 0.0)) * spherical_jn(2 * m, x)
        assert abs(direct - formula) < 1e-9

def solve_spot(eps, n_basis=4):
    """Minimum-dissipation flux; returns Rc/R0, rearrangement gain, amplitudes."""
    f = np.array([spherical_jn(2 * m, alpha * eps) for m in range(n_basis)])
    matrix = (f * weight) @ f.T
    signs = (-1.0)**np.arange(n_basis)
    # modes beyond the last one, with sin^2 replaced by its mean 1/2
    matrix += np.outer(signs, signs) / (4 * eps**2 * (alpha[-1] + pi / 2))
    matrix *= 4 * eps / pi
    rest = -np.linalg.solve(matrix[1:, 1:], matrix[1:, 0])
    gain = -matrix[0, 1:] @ rest
    amplitudes = f[0] + rest @ f[1:]
    return matrix[0, 0] - gain, gain, amplitudes

eps_list = (0.02, 0.1, 0.2, 0.3, 0.4, 0.5)
ratio, gain = {}, {}
for eps in eps_list:
    ratio[eps], gain[eps], amp = solve_spot(eps)
    if eps in (0.2, 0.5):   # the spot really is an equipotential
        for s in (0.0, 0.3, 0.6, 0.9):
            v = 4 * eps / pi * np.sum(weight * amp * j0(alpha * eps * s))
            assert abs(v - ratio[eps]) < 1e-4

slope = (1 - ratio[0.02]) / 0.02
assert abs(slope - (c1 - c3 * 0.02**2)) < 1e-5
for eps in eps_list[:4]:
    cubic = 1 - c1 * eps + c3 * eps**3
    assert abs(ratio[eps] - cubic) < 0.1 * eps**5 + 1e-7
gain_power = np.log2(gain[0.4] / gain[0.2])
assert abs(gain_power - 6) < 0.3

# ---- uniform flux: same absolute drop, different fraction ------------------
def uniform_flux(eps):
    x = alpha * eps
    return 4 * eps / pi * np.sum(weight * (2 * j1(x) / x)**2)

uniform_half_space = 32 / (3 * pi**2)
uniform_slope = (uniform_half_space - uniform_flux(0.02)) / 0.02
assert abs(uniform_slope - c1) < 3e-4

# ---- account over the hemisphere of radius b, in units rho*I/(2*pi*b) ------
nodes, gauss = np.polynomial.legendre.leggauss(600)
s = (nodes + 1) / 2
depth, depth_weight = s**2, gauss * s      # depth = s^2, so d(depth) = 2 s ds
partial, previous = 0.0, 0.0
for al, w in zip(alpha[:300], weight[:300]):
    previous = partial
    partial += 2 * w * np.sum(depth_weight * np.exp(-al * depth)
                              * j0(al * np.sqrt(1 - depth**2)))
nonuniform = -(partial + previous) / 2     # mean of alternating partial sums
assert nonuniform > 0
assert abs((2 / pi) * (1 + 1 + nonuniform) - c1) < 5e-5

# ---- finite-volume solution of a finite tube: definition of the excess -----
def finite_volume_total(n, eps=0.5, length=2):
    """Total resistance over R0, tube radius 1, grounded far end."""
    h, nz = 1 / n, length * n
    idx = np.arange(n * nz).reshape(n, nz)
    edge = np.arange(n + 1) * h
    area = pi * (edge[1:]**2 - edge[:-1]**2)
    g_rad = np.repeat((2 * pi * edge[1:-1])[:, None], nz, axis=1).ravel()
    g_ax = np.repeat((area / h)[:, None], nz - 1, axis=1).ravel()
    p = np.concatenate([idx[:-1].ravel(), idx[:, :-1].ravel()])
    q = np.concatenate([idx[1:].ravel(), idx[:, 1:].ravel()])
    g = np.concatenate([g_rad, g_ax])
    diag = np.bincount(p, g, n * nz) + np.bincount(q, g, n * nz)
    spot = idx[:int(round(eps * n)), 0]
    g_spot = 2 * area[:len(spot)] / h
    diag[spot] += g_spot
    diag[idx[:, -1]] += 2 * area / h
    every = np.arange(n * nz)
    mat = coo_matrix((np.concatenate([-g, -g, diag]),
                      (np.concatenate([p, q, every]),
                       np.concatenate([q, p, every])))).tocsc()
    rhs = np.zeros(n * nz)
    rhs[spot] = g_spot
    v = spsolve(mat, rhs)
    return 4 * eps / np.sum(g_spot * (1 - v[spot]))

coarse, fine = finite_volume_total(50), finite_volume_total(100)
fv_excess = 2 * fine - coarse - 4 * 0.5 * 2 / pi   # first-order error removed
assert abs(fv_excess - ratio[0.5]) < 0.01

# ---- worked example: silicide spot on a heavily doped silicon pillar -------
a_um, b_um, L_um = 20.0, 100.0, 200.0
rho = 1e-3                  # ohm cm
a, b, L = a_um * 1e-4, b_um * 1e-4, L_um * 1e-4      # cm
eps = a_um / b_um
R0 = rho / (4 * a) * 1e3    # milliohm
Rc = R0 * ratio[eps]
column = rho * L / (pi * b**2) * 1e3
total = Rc + column
slab_loss = 2 / pi * quad(lambda x: spherical_jn(0, x)**2
                          * (1 - np.tanh(x * L / a)), 0, 5, limit=200)[0]
assert abs(slab_loss - 2 * np.log(2) / pi * a / L) < 1e-3
slab = R0 * (1 - slab_loss)
assert total > slab and Rc < R0

# neglected effects, for rough assumed inputs (rho_c is on the favourable side)
rho_c = 5e-8                # contact resistivity, ohm cm^2
density = 7e19              # electrons per cm^3
current = 1e-2              # A
cap_rho, cap_thick = 3e-6, 2e-4     # metal cap: ohm cm, cm
kappa = 1.0                 # W/(cm K)
temp_coeff = 1e-3           # relative rise of rho per K
interface = rho_c / (pi * a**2) * 1e3
low_bound = Rc + interface
high_bound = R0 * uniform_flux(eps) + interface
assert high_bound > low_bound
cap_drop = cap_rho / cap_thick / (8 * pi) * 1e3
back = rho_c / (pi * b**2) * 1e3
mobility = 1 / (const.e * density * rho)             # cm^2/(V s)
k_fermi = (3 * pi**2 * density * 1e6 / 6)**(1 / 3)   # six equal valleys, 1/m
free_path_nm = const.hbar * k_fermi * mobility * 1e-4 / const.e * 1e9
ballistic = 16 * free_path_nm / (3 * pi * a_um * 1e3)
depletion_nm = np.sqrt(2 * 11.7 * const.epsilon_0 * 1.0
                       / (const.e * density * 1e6)) * 1e9
heating = (current * total * 1e-3)**2 / (2 * kappa * rho)
field = rho * current / (pi * a**2)

print(f"integral of 2/x^2 - K1/I1: {gap_integral:.4f}")
print(f"c1 (leading coefficient): {c1:.5f}")
print(f"c3 (cubic coefficient): {c3:.5f}")
print(f"(1-Rc/R0)/eps solved at eps=0.02: {slope:.5f}")
for e in eps_list[1:]:
    print(f"eps={e:.1f}: Rc/R0 solved {ratio[e]:.5f}, linear {1-c1*e:.5f},"
          f" cubic {1-c1*e+c3*e**3:.5f}")
print(f"power of eps in flux-rearrangement gain: {gain_power:.2f}")
print(f"rearrangement gain at eps=0.2, over R0: {gain[0.2]:.1e}")
print(f"finite-volume Rc/R0 at eps=0.5: {fv_excess:.4f}")
print(f"uniform flux, half-space R/R0: {uniform_half_space:.4f}")
print(f"uniform flux, drop/(R0 eps) at eps=0.02: {uniform_slope:.4f}")
print(f"uniform flux, fractional coefficient: {c1/uniform_half_space:.4f}")
print(f"hemisphere: delta (nonuniform part): {nonuniform:.4f}")
print(f"hemisphere: share of c1, missing spreading: {2/pi:.4f}")
print(f"hemisphere: share of c1, column subtracted: {2/pi:.4f}")
print(f"hemisphere: share of c1, nonuniform part: {2/pi*nonuniform:.4f}")
print(f"spot radius a: {a_um:.0f} um; pillar radius b: {b_um:.0f} um")
print(f"pillar length L: {L_um:.0f} um; a/b: {eps:.2f}")
print(f"resistivity: {rho*1e3:.1f} mohm cm")
print(f"half-space R0: {R0:.2f} mohm")
print(f"linear estimate of drop: {c1*eps*R0:.2f} mohm = {100*c1*eps:.2f} %")
print(f"solved drop: {R0-Rc:.2f} mohm = {100*(1-ratio[eps]):.2f} %")
print(f"excess Rc in pillar: {Rc:.2f} mohm")
print(f"column rho L/(pi b^2): {column:.2f} mohm")
print(f"pillar total: {total:.2f} mohm")
print(f"wide slab of same thickness, total: {slab:.2f} mohm")
print(f"contact resistivity (rough): {rho_c:.0e} ohm cm2")
print(f"interface resistance of spot: {interface:.2f} mohm")
print(f"excess + interface, lower bound: {low_bound:.2f} mohm")
print(f"excess + interface, upper bound: {high_bound:.2f} mohm")
print(f"edge smoothing length rho_c/rho: {rho_c/rho*1e4:.2f} um")
print(f"metal cap (rough): {cap_rho*1e6:.0f} uohm cm, {cap_thick*1e4:.0f} um")
print(f"cap, rim-fed, uniform flux: {cap_drop:.2f} mohm")
print(f"back contact: {back:.2f} mohm")
print(f"electron density (rough): {density:.0e} cm-3")
print(f"mobility from rho and density: {mobility:.0f} cm2/Vs")
print(f"mean free path: {free_path_nm:.1f} nm")
print(f"ballistic term over R0: {100*ballistic:.3f} %")
print(f"wall depletion at 1 V bending: {depletion_nm:.1f} nm")
print(f"test current: {current*1e3:.0f} mA; mean spot field: {field:.2f} V/cm")
print(f"thermal conductivity (rough): {kappa:.1f} W/cmK")
print(f"Joule heating of spot, Peltier heat left out: {heating:.1e} K")
print(f"rise of rho, 300 to 400 K (rough): {100*temp_coeff*100:.0f} %")
print("every check passed")
```

Running it gives:

```
integral of 2/x^2 - K1/I1: 3.4772
c1 (leading coefficient): 1.40925
c3 (cubic coefficient): 0.33818
(1-Rc/R0)/eps solved at eps=0.02: 1.40912
eps=0.1: Rc/R0 solved 0.85941, linear 0.85907, cubic 0.85941
eps=0.2: Rc/R0 solved 0.72088, linear 0.71815, cubic 0.72085
eps=0.3: Rc/R0 solved 0.58651, linear 0.57722, cubic 0.58636
eps=0.4: Rc/R0 solved 0.45859, linear 0.43630, cubic 0.45794
eps=0.5: Rc/R0 solved 0.33961, linear 0.29537, cubic 0.33765
power of eps in flux-rearrangement gain: 6.13
rearrangement gain at eps=0.2, over R0: 1.5e-06
finite-volume Rc/R0 at eps=0.5: 0.3395
uniform flux, half-space R/R0: 1.0808
uniform flux, drop/(R0 eps) at eps=0.02: 1.4092
uniform flux, fractional coefficient: 1.3039
hemisphere: delta (nonuniform part): 0.2136
hemisphere: share of c1, missing spreading: 0.6366
hemisphere: share of c1, column subtracted: 0.6366
hemisphere: share of c1, nonuniform part: 0.1360
spot radius a: 20 um; pillar radius b: 100 um
pillar length L: 200 um; a/b: 0.20
resistivity: 1.0 mohm cm
half-space R0: 125.00 mohm
linear estimate of drop: 35.23 mohm = 28.19 %
solved drop: 34.89 mohm = 27.91 %
excess Rc in pillar: 90.11 mohm
column rho L/(pi b^2): 63.66 mohm
pillar total: 153.77 mohm
wide slab of same thickness, total: 119.50 mohm
contact resistivity (rough): 5e-08 ohm cm2
interface resistance of spot: 3.98 mohm
excess + interface, lower bound: 94.09 mohm
excess + interface, upper bound: 104.10 mohm
edge smoothing length rho_c/rho: 0.50 um
metal cap (rough): 3 uohm cm, 2 um
cap, rim-fed, uniform flux: 0.60 mohm
back contact: 0.16 mohm
electron density (rough): 7e+19 cm-3
mobility from rho and density: 89 cm2/Vs
mean free path: 4.1 nm
ballistic term over R0: 0.035 %
wall depletion at 1 V bending: 4.3 nm
test current: 10 mA; mean spot field: 0.80 V/cm
thermal conductivity (rough): 1.0 W/cmK
Joule heating of spot, Peltier heat left out: 1.2e-03 K
rise of rho, 300 to 400 K (rough): 10 %
every check passed
```
